**Oxide charge and interface traps in midgap and flat-band shifts**

For traps that are donor-like below midgap and acceptor-like above it, the program tests $\Delta V_{mg}=-Q_{\rm eff}/C_{ox}$ and $\Delta V_{fb}=-(Q_{\rm eff}+sq\,\Delta D\,\phi_B)/C_{ox}$. Here $Q_{\rm eff}$ is the added oxide charge projected onto the silicon interface, $C_{ox}$ the stack capacitance, $\Delta D$ the added uniform trap density, $\phi_B$ the bulk Fermi potential, and $s=\pm1$ for p- and n-type silicon. It asserts that sums over discrete trap levels reproduce the trap-charge and trap-capacitance formulas, and that a finite-difference Poisson solution reproduces the silicon charge at midgap. It also asserts that simulated capacitance readings return the true shifts when traps are frozen. For the HfO2/SiO2 example, the midgap shift is −90.5 mV for both doping types, while the flat-band shifts are −124.8 mV (p-type) and −56.1 mV (n-type). At 1 MHz the midgap readings stay within 0.1 mV of the true shifts, but trap response moves the flat-band readings by about 25 mV. If all traps are acceptor-like, the midgap shift is wrong by 46 mV, which shows that the method depends on where the traps are neutral.

## Check in Python

```python
# Result under test: for a MOS capacitor compared before and after stress,
#   midgap shift    = -Q_eff / C_ox                       (oxide charge only)
#   flat-band shift = -(Q_eff + s q dD phi_B) / C_ox      (oxide charge and traps)
# when interface traps are donor-like below midgap and acceptor-like above.
# Q_eff: oxide charge projected onto the silicon interface; C_ox: stack capacitance;
# dD: added trap density; phi_B: bulk Fermi potential; s = +1 p-type, -1 n-type.
# psi: surface potential, positive for downward band bending. Trap energies are
# measured from the intrinsic level, called midgap here.
# Units inside: cm, C, V, s; energies in eV.
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

q = const.e
eps0 = const.epsilon_0 * 1e-2          # F/cm
eps_si, eps_il, eps_hk = 11.7 * eps0, 3.9 * eps0, 20.0 * eps0
t_il, t_hk = 1.0e-7, 5.0e-7            # SiO2 and HfO2 thickness
doping, ni_300, gap = 1e17, 1e10, 1.12
capture = 1e-8                         # cm^3/s, cross-section times velocity
density_fresh, density_stressed = 1e11, 1e12
sheet_number = 2e12                    # positive charges at HfO2/SiO2 boundary
C_ox = 1 / (t_il / eps_il + t_hk / eps_hk)
dE = 1e-3
levels = (np.arange(round(gap / dE)) + 0.5) * dE - gap / 2


def thermal(T):
    """Thermal voltage, intrinsic density, bulk Fermi potential (fixed gap)."""
    kT, kT300 = const.k * T / q, const.k * 300 / q
    ni = ni_300 * (T / 300)**1.5 * np.exp(-gap / 2 * (1 / kT - 1 / kT300))
    return kT, ni, kT * np.log(doping / ni)


def silicon_charge(psi, s, T=300):
    kT, ni, _ = thermal(T)
    u = s * psi / kT
    G = np.expm1(-u) + u + (ni / doping)**2 * (np.expm1(u) - u)
    return -s * np.sign(u) * np.sqrt(2 * eps_si * q * kT * doping * max(G, 0.0))


def split(density, neutral=0.0):
    """Donor-like levels below the neutrality level, acceptor-like above it."""
    d = density * np.ones_like(levels)
    return np.where(levels < neutral, d, 0), np.where(levels > neutral, d, 0)


def trap_charge(fermi, donors, acceptors, kT):
    filled = expit((fermi - levels) / kT)
    return q * dE * np.sum(donors * (1 - filled) - acceptors * filled)


def stack_fields(psi, s, traps, sheet, T=300):
    """Displacement in SiO2 and in HfO2, positive from gate to silicon."""
    kT, _, phi = thermal(T)
    d_il = -(silicon_charge(psi, s, T) + trap_charge(psi - s * phi, *traps, kT))
    return d_il, d_il - sheet


def gate_voltage(psi, s, traps, sheet, T=300):
    """Gate voltage apart from the constant work-function difference."""
    d_il, d_hk = stack_fields(psi, s, traps, sheet, T)
    return psi + d_il * t_il / eps_il + d_hk * t_hk / eps_hk


def trap_capacitance(psi, s, density, omega):
    """Complex trap capacitance: sum over levels exchanging majority carriers."""
    kT, _, phi = thermal(300)
    f = expit((psi - s * phi - levels) / kT)
    majority_occupancy = 1 - f if s > 0 else f
    tau = majority_occupancy / (capture * doping * np.exp(-s * psi / kT))
    return q * density * dE / kT * np.sum(f * (1 - f) / (1 + 1j * omega * tau))


def measured_capacitance(psi, s, density, omega):
    h = 1e-4
    c_si = -(silicon_charge(psi + h, s) - silicon_charge(psi - h, s)) / (2 * h)
    c_par = c_si + trap_capacitance(psi, s, density, omega)
    return (C_ox * c_par / (C_ox + c_par)).real


kT, ni, phi = thermal(300)
sheet = q * sheet_number
fresh, stressed = split(density_fresh), split(density_stressed)
dD = density_stressed - density_fresh
weight = (t_hk / eps_hk) * C_ox
Q_eff = sheet * weight
omega = 2 * np.pi * 1e6

# Silicon charge at midgap from a finite-difference Poisson solution.
n, h = 3000, 1e-8
x = h * np.arange(n + 1)
width = np.sqrt(2 * eps_si * phi / (q * doping))
pot = phi * np.clip(1 - x / width, 0, None)**2
r = (ni / doping)**2
for _ in range(100):
    u = pot / kT
    rho = q * doping * (np.expm1(-u) - r * np.expm1(u))
    slope = -q * doping / kT * (np.exp(-u) + r * np.exp(u))
    res = (pot[:-2] - 2 * pot[1:-1] + pot[2:]) / h**2 + rho[1:-1] / eps_si
    band = np.ones((3, n - 1)) / h**2
    band[1] = -2 / h**2 + slope[1:-1] / eps_si
    step = solve_banded((1, 1), band, -res)
    pot[1:-1] += step
    if np.max(np.abs(step)) < 1e-11:
        break
u = pot / kT
rho = q * doping * (np.expm1(-u) - r * np.expm1(u))
Q_poisson = h * (np.sum(rho) - 0.5 * (rho[0] + rho[-1]))
Q_si_mg = silicon_charge(phi, 1)
assert abs(Q_poisson / Q_si_mg - 1) < 2e-3   # grid error of the surface layer

# Projection of a distributed oxide charge: field integration against weight.
m = 6000
dx = (t_il + t_hk) / m
xo = (np.arange(m) + 0.5) * dx
eps_x = np.where(xo < t_il, eps_il, eps_hk)
rho_ox = q * 1e19 * np.exp(-xo / 2e-7)
disp = -(np.cumsum(rho_ox) - 0.5 * rho_ox) * dx
v_field = np.sum(disp / eps_x) * dx
to_gate = np.where(xo < t_il, (t_il - xo) / eps_il + t_hk / eps_hk,
                   (t_il + t_hk - xo) / eps_hk)
assert abs(v_field / (-np.sum(rho_ox * to_gate) * dx) - 1) < 1e-3

# Trap charge: linear law, midgap cancellation, and a U-shaped density.
for fermi in (-phi, -0.2, 0.1, phi):
    assert abs(trap_charge(fermi, *stressed, kT)
               / (-q * density_stressed * fermi) - 1) < 2e-3  # band-edge tails
u_shape = split(density_stressed * (1 + 8 * levels**2))
assert abs(trap_charge(0, *u_shape, kT)) < 1e-9 * q * density_stressed
area = density_stressed * (phi + 8 * phi**3 / 3)
assert abs(trap_charge(-phi, *u_shape, kT) / (q * area) - 1) < 0.03  # thermal smear

# Unequal donor and acceptor densities leave a thermal residue at midgap.
d_hi, d_lo = 1.2e12, 0.6e12
Q_uneq = trap_charge(0, split(d_hi)[0], split(d_lo)[1], kT)
assert abs(Q_uneq / (q * kT * np.log(2) * (d_hi - d_lo)) - 1) < 1e-3
# Level degeneracies 2 (donor) and 4 (acceptor) leave another one.
up = levels[levels > 0]
Q_deg = q * dD * dE * np.sum(1 / (1 + 2 * np.exp(up / kT)) - 1 / (1 + 4 * np.exp(up / kT)))
assert abs(Q_deg / (q * dD * kT * np.log(1.5 / 1.25)) - 1) < 1e-3

# Continuum trap capacitance against the closed form, where it is dispersive.
w_test = 1e6
wt = w_test / (capture * doping * np.exp(-0.2 / kT))
c_sum = trap_capacitance(0.2, 1, density_stressed, w_test).real
assert 0.05 < wt < 50
assert abs(c_sum / (q * density_stressed * np.arctan(wt) / wt) - 1) < 3e-3


def shift(psi, s, after=stressed, before=fresh, T=300):
    return gate_voltage(psi, s, after, sheet, T) - gate_voltage(psi, s, before, 0.0, T)


def read_shift(target, s, w):
    """Shift read where the measured capacitance equals the trap-free value."""
    reference = measured_capacitance(target, s, 0.0, w)
    volts = []
    for density, traps, charge in ((density_fresh, fresh, 0.0),
                                   (density_stressed, stressed, sheet)):
        root = brentq(lambda y: measured_capacitance(s * y, s, density, w) - reference,
                      -0.1, phi + 0.1, xtol=1e-13)
        volts.append(gate_voltage(s * root, s, traps, charge))
    return volts[1] - volts[0]


mg, fb, mg_read, fb_read = {}, {}, {}, {}
for s in (1, -1):
    mg[s], fb[s] = shift(s * phi, s), shift(0.0, s)
    assert abs(mg[s] + Q_eff / C_ox) < 1e-6
    assert abs(fb[s] + (Q_eff + s * q * dD * phi) / C_ox) < 1e-4  # band-edge tails
    # With traps frozen at very high frequency both readings are faithful.
    assert abs(read_shift(s * phi, s, 1e30) - mg[s]) < 1e-6
    assert abs(read_shift(0.0, s, 1e30) - fb[s]) < 1e-6
    mg_read[s], fb_read[s] = read_shift(s * phi, s, omega), read_shift(0.0, s, omega)
    assert abs(mg_read[s] - mg[s]) < 2e-4
    assert abs(fb_read[s] - fb[s]) > 10 * abs(mg_read[s] - mg[s])
D_true = (mg[1] - fb[1]) * C_ox / (q * phi)
D_read = (mg_read[1] - fb_read[1]) * C_ox / (q * phi)
assert abs(D_true / dD - 1) < 2e-3

# Cases in which the midgap shift is contaminated.
offset = 0.05
err_offset = shift(phi, 1, split(density_stressed, offset), split(density_fresh, offset)) - mg[1]
assert abs(err_offset + q * dD * offset / C_ox) < 1e-5
err_acc = shift(phi, 1, split(density_stressed, -1), split(density_fresh, -1)) - mg[1]
assert abs(err_acc - q * dD * gap / 2 / C_ox) < 1e-5

# Operation at 400 K.
phi400 = thermal(400)[2]
mg400, fb400 = shift(phi400, 1, T=400), shift(0.0, 1, T=400)
assert abs(mg400 - mg[1]) < 1e-6

# Neglected effects: tunnelling, border traps, fields, degeneracy.
def decay(mass, barrier):
    return np.sqrt(2 * mass * const.m_e * barrier * q) / const.hbar * 1e-2  # 1/cm


transmission = np.exp(-2 * decay(0.5, 3.1) * t_il - 2 * decay(0.15, 1.5) * t_hk)
speed = 100 * np.sqrt(const.k * 300 / (2 * np.pi * const.m_e))
leak = q * doping * speed * transmission
ac_current = omega * measured_capacitance(0.0, 1, 0.0, omega) * 0.01
slow = np.exp(2 * decay(0.4, 4.5) * t_il)
border_density = 3e11
border_mV = 1e3 * q * border_density * phi * weight / C_ox
fields = [stack_fields(p, s, stressed, sheet) for s in (1, -1) for p in (0.0, s * phi)]
F_il = max(abs(a) for a, b in fields) / eps_il / 1e6
F_hk = max(abs(b) for a, b in fields) / eps_hk / 1e6


def show(label, value, unit, fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}")


show("SiO2 thickness", t_il * 1e7, "nm")
show("HfO2 thickness", t_hk * 1e7, "nm")
show("relative permittivity SiO2", eps_il / eps0, "")
show("relative permittivity HfO2", eps_hk / eps0, "")
show("equivalent SiO2 thickness", eps_il / C_ox * 1e7, "nm")
show("stack capacitance", C_ox * 1e6, "uF/cm2")
show("doping", doping, "cm^-3")
show("intrinsic density 300 K", ni, "cm^-3")
show("gap", gap, "eV")
show("thermal energy 300 K", kT * 1e3, "meV")
show("phi_B 300 K", phi, "V")
show("true oxide charge number", sheet_number, "cm^-2")
show("projection weight", weight, "")
show("projected oxide charge number", Q_eff / q, "cm^-2")
show("trap density fresh", density_fresh, "cm^-2 eV^-1")
show("trap density stressed", density_stressed, "cm^-2 eV^-1")
show("added trap charge at flat band / q", dD * phi, "cm^-2")
show("silicon charge at midgap, formula", Q_si_mg * 1e6, "uC/cm2")
show("silicon charge at midgap, Poisson", Q_poisson * 1e6, "uC/cm2")
for s, name in ((1, "p-type"), (-1, "n-type")):
    show(name + " midgap shift", mg[s] * 1e3, "mV", ".2f")
    show(name + " flat-band shift", fb[s] * 1e3, "mV", ".2f")
    show(name + " charge number inferred at flat band", -fb[s] * C_ox / q, "cm^-2")
    show(name + " midgap shift read at 1 MHz", mg_read[s] * 1e3, "mV", ".2f")
    show(name + " flat-band shift read at 1 MHz", fb_read[s] * 1e3, "mV", ".2f")
show("added trap density from true shifts", D_true, "cm^-2 eV^-1")
show("added trap density from 1 MHz readings, p", D_read, "cm^-2 eV^-1")
show("trap time at flat band", 1 / (capture * doping), "s")
show("trap time at midgap", 1 / (capture * ni), "s")
show("omega tau at flat band, 1 MHz", omega / (capture * doping), "")
show("omega tau at midgap, 1 MHz", omega / (capture * ni), "")
show("midgap error, added donors 1.2e12 acceptors 6e11", -Q_uneq / C_ox * 1e3, "mV")
show("midgap error, degeneracies 2 and 4", -Q_deg / C_ox * 1e3, "mV")
show("midgap error, neutrality level +0.05 eV", err_offset * 1e3, "mV")
show("midgap error, all traps acceptor-like", err_acc * 1e3, "mV")
show("phi_B 400 K", phi400, "V")
show("p-type midgap shift 400 K", mg400 * 1e3, "mV", ".2f")
show("p-type flat-band shift 400 K", fb400 * 1e3, "mV", ".2f")
show("border-trap density assumed", border_density, "cm^-2 eV^-1")
show("border-trap swing, flat band to midgap", border_mV, "mV")
show("border-trap time at flat band", slow / (capture * doping), "s")
show("border-trap time at midgap", slow / (capture * ni), "s")
show("stack tunnelling probability", transmission, "")
show("direct tunnelling current, upper estimate", leak, "A/cm2")
show("ac current at 1 MHz, 10 mV", ac_current, "A/cm2")
show("largest SiO2 field", F_il, "MV/cm")
show("largest HfO2 field", F_hk, "MV/cm")
show("doping / band density of states (rough 3e19)", doping / 3e19, "")
print("ALL CHECKS PASSED")
```

It prints:

```
SiO2 thickness: 1 nm
HfO2 thickness: 5 nm
relative permittivity SiO2: 3.9 
relative permittivity HfO2: 20 
equivalent SiO2 thickness: 1.975 nm
stack capacitance: 1.748 uF/cm2
doping: 1e+17 cm^-3
intrinsic density 300 K: 1e+10 cm^-3
gap: 1.12 eV
thermal energy 300 K: 25.85 meV
phi_B 300 K: 0.4167 V
true oxide charge number: 2e+12 cm^-2
projection weight: 0.4937 
projected oxide charge number: 9.873e+11 cm^-2
trap density fresh: 1e+11 cm^-2 eV^-1
trap density stressed: 1e+12 cm^-2 eV^-1
added trap charge at flat band / q: 3.75e+11 cm^-2
silicon charge at midgap, formula: -0.1139 uC/cm2
silicon charge at midgap, Poisson: -0.1139 uC/cm2
p-type midgap shift: -90.48 mV
p-type flat-band shift: -124.83 mV
p-type charge number inferred at flat band: 1.362e+12 cm^-2
p-type midgap shift read at 1 MHz: -90.45 mV
p-type flat-band shift read at 1 MHz: -99.56 mV
n-type midgap shift: -90.48 mV
n-type flat-band shift: -56.12 mV
n-type charge number inferred at flat band: 6.124e+11 cm^-2
n-type midgap shift read at 1 MHz: -90.50 mV
n-type flat-band shift read at 1 MHz: -81.39 mV
added trap density from true shifts: 8.998e+11 cm^-2 eV^-1
added trap density from 1 MHz readings, p: 2.385e+11 cm^-2 eV^-1
trap time at flat band: 1e-09 s
trap time at midgap: 0.01 s
omega tau at flat band, 1 MHz: 0.006283 
omega tau at midgap, 1 MHz: 6.283e+04 
midgap error, added donors 1.2e12 acceptors 6e11: -0.9852 mV
midgap error, degeneracies 2 and 4: -0.3887 mV
midgap error, neutrality level +0.05 eV: -4.124 mV
midgap error, all traps acceptor-like: 46.18 mV
phi_B 400 K: 0.354 V
p-type midgap shift 400 K: -90.48 mV
p-type flat-band shift 400 K: -119.67 mV
border-trap density assumed: 3e+11 cm^-2 eV^-1
border-trap swing, flat band to midgap: 5.655 mV
border-trap time at flat band: 0.0009337 s
border-trap time at midgap: 9337 s
stack tunnelling probability: 8.053e-17 
direct tunnelling current, upper estimate: 3.471e-12 A/cm2
ac current at 1 MHz, 10 mV: 0.03452 A/cm2
largest SiO2 field: 0.3299 MV/cm
largest HfO2 field: 0.2453 MV/cm
doping / band density of states (rough 3e19): 0.003333 
ALL CHECKS PASSED
```
